# Charge-Pumping Current and Its Emission-Limited Energy Window for Trapezoidal Pulses: verification in Python

```python
"""
Charge pumping in an n-channel MOSFET with uniform interface-trap density.
Result under test:
  I = q A f D_it W,
  W = -2 kT [ln(v n_i sqrt(sn sp tr tf) (VT-VFB)/dV) + Euler gamma].
A: gate area; f: pulse frequency; D_it: traps per area and eV; W: energy width;
v: thermal speed; n_i: intrinsic density; sn, sp: capture cross sections;
tr, tf: full rise and fall times; dV: pulse amplitude; VT, VFB: threshold and
flat-band voltages. Trap energies are measured from midgap.
The independent side integrates the full trap rate equation over a pulse period,
with surface carrier densities from MOS electrostatics and no imposed window.
Lengths are in cm, energies in eV, times in s unless a label says otherwise.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import k, e, h, m_e, epsilon_0

GAMMA = np.euler_gamma
GAP = 1.12
NI300, SPEED300 = 1e10, 1e7
NA, DIT = 1e17, 3e10
SN, SP = 2e-15, 5e-16
TOX, WIDTH, LENGTH = 10e-7, 10e-4, 1e-4
VFB, VBASE, VTOP = -0.95, -3.0, 2.0
RISE, FALL, FREQ = 100e-9, 200e-9, 1e6
AREA = WIDTH * LENGTH
SWING = VTOP - VBASE
PLATEAU = (1 / FREQ - RISE - FALL) / 2
EPS_SI = 11.7 * epsilon_0 / 100
COX = 3.9 * epsilon_0 / 100 / TOX


def device(T):
    """Thermal parameters and gate voltage as a function of surface potential."""
    vt = k * T / e
    ni = NI300 * (T / 300)**1.5 * np.exp(-GAP * e / (2 * k) * (1 / T - 1 / 300))
    speed = SPEED300 * np.sqrt(T / 300)
    phi = vt * np.log(NA / ni)
    body = np.sqrt(2 * e * EPS_SI * NA) / COX
    span = 2 * phi + body * np.sqrt(2 * phi)
    psi = np.linspace(-0.4, 1.3, 34001)
    u = psi / vt
    arg = vt * (np.expm1(-u) + u) + (ni / NA)**2 * vt * (np.expm1(u) - u)
    gate = VFB + psi + np.sign(psi) * body * np.sqrt(np.maximum(arg, 0))
    return dict(vt=vt, ni=ni, cn=speed * SN, cp=speed * SP, phi=phi,
                span=span, psi=psi, gate=gate)


def carriers(d, psi):
    return d["ni"]**2 / NA * np.exp(psi / d["vt"]), NA * np.exp(-psi / d["vt"])


def formula(T, rise, fall):
    """Equivalent upper and lower edges from the derived formula."""
    d = device(T)
    a = d["cn"] * d["ni"] * fall * d["span"] / SWING
    b = d["cp"] * d["ni"] * rise * d["span"] / SWING
    return -d["vt"] * (np.log(a) + GAMMA), d["vt"] * (np.log(b) + GAMMA)


def full_cycle(T, rise, fall, plateau=PLATEAU, steps=4000):
    """Net holes and electrons captured per trap in one period."""
    d = device(T)
    energy = np.linspace(-GAP / 2, GAP / 2, 281)
    en = d["cn"] * d["ni"] * np.exp(energy / d["vt"])
    ep = d["cp"] * d["ni"] * np.exp(-energy / d["vt"])
    mid = (np.arange(steps) + 0.5) / steps
    volts = np.concatenate([VTOP - SWING * mid, [VBASE],
                            VBASE + SWING * mid, [VTOP]])
    times = np.concatenate([np.full(steps, fall / steps), [plateau],
                            np.full(steps, rise / steps), [plateau]])
    n, p = carriers(d, np.interp(volts, d["gate"], d["psi"]))
    gain = d["cn"] * n[-1] + ep
    occ = gain / (gain + en + d["cp"] * p[-1])
    holes, electrons = np.zeros_like(energy), np.zeros_like(energy)
    for ns, ps, dt in zip(n, p, times):
        gain = d["cn"] * ns + ep
        rate = gain + en + d["cp"] * ps
        steady = gain / rate
        change = -np.expm1(-rate * dt)
        filled_time = steady * dt + (occ - steady) * change / rate
        holes += d["cp"] * ps * filled_time - ep * (dt - filled_time)
        electrons += d["cn"] * ns * (dt - filled_time) - en * filled_time
        occ = occ + (steady - occ) * change
    return energy, holes, electrons


def full_width(*args, **kwargs):
    energy, holes, _ = full_cycle(*args, **kwargs)
    return np.trapezoid(holes, energy) if hasattr(np, "trapezoid") \
        else np.trapz(holes, energy)


def freezing(d, ramp_time):
    """Gate voltages, densities and emission time set by capture freezing."""
    slope = SWING / ramp_time
    tau = d["vt"] * np.gradient(d["gate"], d["psi"]) / slope
    n, p = carriers(d, d["psi"])
    gn, gp = np.log(d["cn"] * n * tau), np.log(d["cp"] * p * tau)
    psi_n = np.interp(0, gn, d["psi"])
    psi_p = np.interp(0, gp[::-1], d["psi"][::-1])
    vn, vp = np.interp([psi_n, psi_p], d["psi"], d["gate"])
    tn, tp = np.interp([psi_n, psi_p], d["psi"], tau)
    duration = (vn - vp) / slope - GAMMA * (tn + tp)
    return vn, vp, carriers(d, psi_n)[0], carriers(d, psi_p)[1], duration


def refined_width(T, rise, fall):
    d = device(T)
    te, th = freezing(d, fall)[-1], freezing(d, rise)[-1]
    product = d["cn"] * d["cp"] * d["ni"]**2 * te * th
    return -d["vt"] * (np.log(product) + 2 * GAMMA)


d = device(300)
vt = d["vt"]
te, th = FALL * d["span"] / SWING, RISE * d["span"] / SWING
upper, lower = formula(300, RISE, FALL)
width = upper - lower
sharp = -vt * np.log(d["cn"] * d["cp"] * d["ni"]**2 * te * th)

# The smooth emission edges, integrated directly across the gap.
a, b = d["cn"] * d["ni"] * te, d["cp"] * d["ni"] * th
direct = vt * quad(lambda x: np.exp(-a * np.exp(x)) + np.exp(-b * np.exp(-x)) - 1,
                   -GAP / (2 * vt), GAP / (2 * vt), epsabs=1e-10, limit=300)[0]
assert abs(direct - width) < 1e-7

# Full rate equation: charge balance, time-step convergence, width and edges.
energy, holes, electrons = full_cycle(300, RISE, FALL)
assert np.max(np.abs(holes - electrons)) < 1e-6
full = full_width(300, RISE, FALL)
assert abs(full - full_width(300, RISE, FALL, steps=2000)) < 5e-4
assert abs(full / width - 1) < 0.02       # V_T and V_FB are approximate limits
assert sharp - full > 0.015               # the sharp-edge formula is too wide
step = energy[1] - energy[0]
middle = len(energy) // 2
full_upper = step * (holes[middle:].sum() - (holes[middle] + holes[-1]) / 2)
full_lower = -step * (holes[:middle + 1].sum() - (holes[0] + holes[middle]) / 2)
assert abs(full_upper - upper) < 0.010 and abs(full_lower - lower) < 0.010

# Charge per period must not depend on plateau length once capture is complete.
short = full_width(300, RISE, FALL, plateau=PLATEAU / 10)
assert abs(short - full) < 1e-3

# Capture freezing explains the remaining error, also for ten times slower edges.
refined = refined_width(300, RISE, FALL)
assert abs(refined / full - 1) < 0.01
slow_full = full_width(300, 10 * RISE, 10 * FALL)
slow_upper, slow_lower = formula(300, 10 * RISE, 10 * FALL)
slow_width = slow_upper - slow_lower
slow_refined = refined_width(300, 10 * RISE, 10 * FALL)
assert abs(slow_full / slow_width - 1) < 0.05   # limits move for slow ramps
assert abs(slow_refined / slow_full - 1) < 0.01
slope_ratio = (full - slow_full) / (2 * vt * np.log(10))

# Higher temperature of use.
hot_upper, hot_lower = formula(358, RISE, FALL)
hot_width = hot_upper - hot_lower
hot_full = full_width(358, RISE, FALL)
assert abs(hot_full / hot_width - 1) < 0.04

# Conditions and neglected effects for the same device.
psi_top, psi_base = np.interp([VTOP, VBASE], d["gate"], d["psi"])
assert psi_top - d["phi"] > upper and psi_base - d["phi"] < lower
vn, vp, nf, pf, _ = freezing(d, FALL)
rn, rp, rnf, rpf, _ = freezing(d, RISE)
n_top = carriers(d, psi_top)[0]
p_base = carriers(d, psi_base)[1]
field_top = (VTOP - VFB - psi_top) / TOX
field_base = (VBASE - VFB - psi_base) / TOX
field = 100 * max(abs(field_top), abs(field_base))
barrier, mass = 3.1 * e, 0.42 * m_e
tunnel = (e**3 * field**2 / (8 * np.pi * h * barrier) * m_e / mass
          * np.exp(-8 * np.pi * np.sqrt(2 * mass) * barrier**1.5
                   / (3 * h * e * field))) * AREA * 1e-4
mobility = 400.0
transit = LENGTH**2 / (np.pi**2 * mobility * vt)
sweep_out = FALL * (VTOP - VFB - d["span"]) / SWING
scale = e * AREA * FREQ * DIT
current = scale * width


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Oxide thickness", TOX * 1e7, "nm")
show("Gate width", WIDTH * 1e4, "um")
show("Gate length", LENGTH * 1e4, "um")
show("Acceptor density", NA, "cm^-3")
show("Trap density", DIT, "cm^-2 eV^-1")
show("Electron cross section", SN, "cm^2")
show("Hole cross section", SP, "cm^2")
show("Thermal speed", SPEED300, "cm/s")
show("Intrinsic density", NI300, "cm^-3")
show("Band gap", GAP, "eV")
print(f"Base, top gate voltage: {VBASE:.2f}, {VTOP:.2f} V")
print(f"Rise, fall time: {RISE*1e9:.0f}, {FALL*1e9:.0f} ns")
show("Frequency", FREQ / 1e6, "MHz")
show("kT at 300 K", vt * 1e3, "meV")
print(f"Flat-band, threshold voltage: {VFB:.3f}, {VFB+d['span']:.3f} V")
print(f"Electron, hole emission time: {te*1e9:.2f}, {th*1e9:.2f} ns")
print(f"Dimensionless a, b: {a:.4e}, {b:.4e}")
print(f"Upper, lower edge, formula: {upper:.4f}, {lower:.4f} eV")
print(f"Upper, lower edge, full: {full_upper:.4f}, {full_lower:.4f} eV")
show("Width, formula", width, "eV", ".4f")
show("Width, direct quadrature", direct, "eV", ".4f")
show("Width, full rate equation", full, "eV", ".4f")
show("Width, refined times", refined, "eV", ".4f")
show("Width, sharp edges without gamma", sharp, "eV", ".4f")
show("Width, full, plateaus ten times shorter", short, "eV", ".4f")
show("Lost to conduction band", GAP / 2 - upper, "eV", ".4f")
show("Lost to valence band", GAP / 2 + lower, "eV", ".4f")
show("Total lost from gap", GAP - width, "eV", ".4f")
show("Current, formula", current * 1e12, "pA", ".2f")
show("Current, full rate equation", scale * full * 1e12, "pA", ".2f")
show("Current, sharp edges", scale * sharp * 1e12, "pA", ".2f")
show("Current if whole gap contributed", scale * GAP * 1e12, "pA", ".2f")
show("Charge per period", current / FREQ * 1e15, "fC")
show("Recombining traps", DIT * AREA * width, "", ".0f")
print(f"Fall: electron freezing, hole onset: {vn:.3f}, {vp:.3f} V")
print(f"Fall: n, p at those points: {nf:.2e}, {pf:.2e} cm^-3")
print(f"Rise: hole freezing, electron onset: {rp:.3f}, {rn:.3f} V")
print(f"Rise: p, n at those points: {rpf:.2e}, {rnf:.2e} cm^-3")
show("Edges x10: width, formula", slow_width, "eV", ".4f")
show("Edges x10: width, full", slow_full, "eV", ".4f")
show("Edges x10: width, refined", slow_refined, "eV", ".4f")
show("Slope-derived D_it / true D_it", slope_ratio, "", ".3f")
show("Width at 358 K, formula", hot_width, "eV", ".4f")
show("Width at 358 K, full", hot_full, "eV", ".4f")
show("Width change, formula, sqrt(sn sp) x10", -2 * vt * np.log(10), "eV", ".4f")
show("Threshold shift from trap charge", 1e3 * e * DIT * width / COX, "mV")
print(f"Fermi level at base, top: {psi_base-d['phi']:.3f}, "
      f"{psi_top-d['phi']:.3f} eV")
print(f"Boltzmann p at base, n at top: {p_base:.2e}, {n_top:.2e} cm^-3")
print(f"Oxide field at base, top: {field_base/1e6:.2f}, "
      f"{field_top/1e6:.2f} MV/cm")
show("Fowler-Nordheim formula, not valid at this low oxide drop (far too small)", tunnel, "A", ".1e")
show("Channel mobility assumed", mobility, "cm^2/Vs")
show("Channel diffusion time", transit * 1e9, "ns", ".3f")
show("Fall time from top to threshold", sweep_out * 1e9, "ns", ".1f")
print("all assertions hold")
```

It prints:

```
Oxide thickness: 10 nm
Gate width: 10 um
Gate length: 1 um
Acceptor density: 1e+17 cm^-3
Trap density: 3e+10 cm^-2 eV^-1
Electron cross section: 2e-15 cm^2
Hole cross section: 5e-16 cm^2
Thermal speed: 1e+07 cm/s
Intrinsic density: 1e+10 cm^-3
Band gap: 1.12 eV
Base, top gate voltage: -3.00, 2.00 V
Rise, fall time: 100, 200 ns
Frequency: 1 MHz
kT at 300 K: 25.85 meV
Flat-band, threshold voltage: -0.950, 0.365 V
Electron, hole emission time: 52.60, 26.30 ns
Dimensionless a, b: 1.0520e-05, 1.3150e-06
Upper, lower edge, formula: 0.2814, -0.3352 eV
Upper, lower edge, full: 0.2839, -0.3361 eV
Width, formula: 0.6166 eV
Width, direct quadrature: 0.6166 eV
Width, full rate equation: 0.6200 eV
Width, refined times: 0.6211 eV
Width, sharp edges without gamma: 0.6464 eV
Width, full, plateaus ten times shorter: 0.6200 eV
Lost to conduction band: 0.2786 eV
Lost to valence band: 0.2248 eV
Total lost from gap: 0.5034 eV
Current, formula: 296.35 pA
Current, full rate equation: 298.01 pA
Current, sharp edges: 310.69 pA
Current if whole gap contributed: 538.33 pA
Charge per period: 0.2963 fC
Recombining traps: 1850
Fall: electron freezing, hole onset: 0.325, -0.914 V
Fall: n, p at those points: 3.45e+16, 6.42e+16 cm^-3
Rise: hole freezing, electron onset: -0.961, 0.348 V
Rise: p, n at those points: 1.13e+17, 6.52e+16 cm^-3
Edges x10: width, formula: 0.4975 eV
Edges x10: width, full: 0.5110 eV
Edges x10: width, refined: 0.5114 eV
Slope-derived D_it / true D_it: 0.916
Width at 358 K, formula: 0.5019 eV
Width at 358 K, full: 0.5089 eV
Width change, formula, sqrt(sn sp) x10: -0.1191 eV
Threshold shift from trap charge: 8.582 mV
Fermi level at base, top: -0.578, 0.577 eV
Boltzmann p at base, n at top: 5.03e+19, 4.94e+19 cm^-3
Oxide field at base, top: -1.89, 1.96 MV/cm
Fowler-Nordheim formula, not valid at this low oxide drop (far too small): 1.0e-54 A
Channel mobility assumed: 400 cm^2/Vs
Channel diffusion time: 0.098 ns
Fall time from top to threshold: 65.4 ns
all assertions hold
```
